# Chemical Potential from Capacitance Data and the Geometric-Capacitance Error

## Result

Let a gate at voltage $V$ control the electron density $n$ (per area) of a grounded two-dimensional channel. If $C(V)=e\,dn/dV$ is the differential capacitance per area and $C_g$ the geometric capacitance per area, then

$$
n-n_0=\frac1e\int_{V_0}^{V}C\,dV',\qquad
\mu-\mu_0=e\int_{V_0}^{V}\left(1-\frac{C}{C_g}\right)dV' .
\tag{1}
$$

Here $\mu(n)$ is the channel's chemical potential, and the subscript 0 marks the start of the sweep. If $C_g(1+\varepsilon)$ is used in place of $C_g$, with $C(V)$ correct, the density is unchanged and the chemical potential acquires the error

$$
\Delta\mu=\frac{e^2}{C_g}\,\frac{\varepsilon}{1+\varepsilon}\,(n-n_0).
\tag{2}
$$

The error is linear in density whatever the form of $\mu(n)$. An overestimated $C_g$ adds a positive slope, an underestimated one a negative slope.

## Derivation

Take $e>0$, so that an electron has charge $-e$. Its electrochemical potential is $\mu-e\phi_c$ in the channel and $\mu_g-e\phi_g$ in the gate, where $\phi$ is the electrostatic potential. A voltage $V$ on the gate lowers the gate level by $eV$ relative to the channel:

$$
eV=(\mu-e\phi_c)-(\mu_g-e\phi_g)=\mu(n)+e(\phi_g-\phi_c)-\mu_g .
$$

The gate carries charge $+en$ per area. By Gauss's law in Gaussian units, the field in a layer of permittivity $\kappa_i$ is $4\pi en/\kappa_i$. Adding the drops over thicknesses $d_i$ gives

$$
\phi_g-\phi_c=4\pi enL,\qquad L=\sum_i\frac{d_i}{\kappa_i},\qquad C_g=\frac1{4\pi L}.
$$

With the constant gate term $K=-\mu_g$,

$$
eV=\frac{e^2n}{C_g}+\mu(n)+K. \tag{3}
$$

This assumes a uniform channel in equilibrium at each voltage, no leakage, and $L$ independent of $n$. Differentiating (3) with respect to $n$ and using $dV/dn=e/C$ gives

$$
\frac1C=\frac1{C_g}+\frac1{e^2}\frac{d\mu}{dn}. \tag{4}
$$

The first integral in (1) is the definition of $C$. Subtracting (3) at $V_0$ from (3) at $V$ removes $K$:

$$
\mu-\mu_0=e(V-V_0)-\frac{e^2}{C_g}(n-n_0). \tag{5}
$$

Inserting the density integral produces the second integral in (1). With the wrong capacitance, (5) changes by

$$
\Delta\mu=-\frac{e^2(n-n_0)}{C_g(1+\varepsilon)}+\frac{e^2(n-n_0)}{C_g}
=\frac{e^2(n-n_0)}{C_g}\left(1-\frac1{1+\varepsilon}\right),
$$

which is (2), with no expansion in $\varepsilon$.

Equation (3) also shows why the data cannot reveal the error. Replacing $\mu(n)$ by $\mu(n)+an$ and $e^2/C_g$ by $e^2/C_g-a$ leaves $V(n)$, and hence $C(V)$, unchanged. Separating the two linear terms needs outside information. This can be $C_g$ itself, the value of $d\mu/dn$ at one density, from which (4) yields $C_g$, or an assumed form of $\mu(n)$ that leaves no linear term free.

An error in the data behaves differently. If $C$ is recorded as $(1+\gamma)C$ while $C_g$ is correct, (1) gives a density change $(1+\gamma)(n-n_0)$, and at fixed $V$ the chemical potential shifts by $-\gamma e^2(n-n_0)/C_g$. The density axis is then stretched as well.

## Algorithm and numerical error

For samples $C_k$ at voltages $V_k$ with spacing $h$:

1. Set $Q_0=0$ and accumulate $Q_{k+1}=Q_k+\tfrac h2(C_k+C_{k+1})$.
2. Set $n_k-n_0=Q_k/e$.
3. Set $\mu_k-\mu_0=e(V_k-V_0)-eQ_k/C_g$.
4. Repeat step 3 at both ends of the uncertainty range of $C_g$.

The constants $n_0$ and $\mu_0$ are not in the data. Starting well below threshold makes $n_0$ small, but $\mu_0$ still needs an anchor.

**Step size.** Expand $C$ about the midpoint of one interval. The endpoint average is $C+h^2C''/8$, so the trapezoid gives $hC+h^3C''/8$. The true integral is $hC+h^3C''/24$. The excess is $h^3C''/12$, and summing over intervals turns $hC''$ into an integral:

$$
\delta n\simeq\frac{h^2}{12e}\left[C'(V)-C'(V_0)\right],\qquad
\delta\mu=-\frac{e^2}{C_g}\,\delta n. \tag{6}
$$

This leading-order error depends on the slope of $C$ at the two ends, so it is largest where $C$ rises steeply and does not accumulate along a plateau.

**Noise.** Let each $C_k$ carry independent noise of standard deviation $\sigma$. Over $N$ intervals the $N-1$ interior points have weight $h$ and the two end points $h/2$. The variance of $Q_N$ is therefore $h^2\sigma^2[(N-1)+2/4]$, and

$$
\sigma_\mu=eh\,\frac{\sigma}{C_g}\sqrt{N-\tfrac12}. \tag{7}
$$

Averaging $M$ independent sweeps divides this by $\sqrt M$. It leaves (2) untouched, because every sweep is reduced with the same $C_g$.

## Effect on a parabolic band

The reconstruction uses no band model, but a model shows how serious (2) is. A spin-degenerate parabolic band of mass $m$ has density of states $D=m/(\pi\hbar^2)$. With $\mu$ measured from the band edge, integrating the Fermi function gives

$$
n=DkT\ln\left(1+e^{\mu/kT}\right),\qquad
\mu=kT\ln\left(e^{n/DkT}-1\right),
$$

$$
\frac{d\mu}{dn}=\frac1D\,\frac1{1-e^{-n/DkT}}. \tag{8}
$$

For $n\gg DkT$ the slope is $1/D$. Adding the slope of (2) gives

$$
\left(\frac{d\mu}{dn}\right)_{\rm app}=\frac1D\left[1+R\,\frac{\varepsilon}{1+\varepsilon}\right],\qquad
R=\frac{e^2D}{C_g}=\frac{4Lme^2}{\hbar^2}. \tag{9}
$$

A mass inferred from $m_{\rm app}=\pi\hbar^2/(d\mu/dn)_{\rm app}$ has its inverse multiplied by the same bracket. The relative slope error is about $R\varepsilon$: the calibration error is amplified by the ratio of electrostatic to band-filling energy. A thinner or more polarizable dielectric reduces $L$ and hence the amplification, at fixed $m$ and $\varepsilon$.

In the opposite limit, $n\ll DkT$, (8) becomes $kT/n$. The spurious slope relative to it is $e^2n\varepsilon/[C_gkT(1+\varepsilon)]$, which vanishes as $n\to0$. The low-density part of the curve is thus the least affected.

The bracket in (9) vanishes when $1+\varepsilon+R\varepsilon=0$, that is at

$$
\varepsilon_c=-\frac1{1+R}. \tag{10}
$$

Below this value (with $1+\varepsilon>0$) an ordinary parabolic band appears to have $d\mu/dn<0$ at sufficiently high density; at low density the term $kT/n$ keeps the apparent slope positive.

Taking the high-density plateau of $C$ as the geometric capacitance produces this very error. By (4), the degenerate plateau is $C=C_g/(1+1/R)$, so $\varepsilon=R/(1+R)-1=\varepsilon_c$. More generally, if $C(n_p)$ is adopted as $C_g$, the reconstructed slope at $n_p$ is $e^2[1/C(n_p)-1/C(n_p)]=0$ for any $\mu(n)$. The calibration has absorbed the quantity sought.

## Where the channel charge sits

In a film of finite thickness, $L$ needs a distance inside the channel. Let the film occupy $0<z<t$, with the gate oxide at $z<0$ and no field behind the film. Let $P(z)$ be the probability that an electron lies beyond $z$. Gauss's law gives the field $4\pi enP(z)/\kappa$, so the potential energy relative to the oxide interface is

$$
U(z)=\frac{4\pi e^2n}{\kappa}\int_0^zP(z')\,dz'.
$$

To first order in $n$, the subband level shifts by the average of $U$ over the zero-field state. Exchanging the order of integration, each $z'$ is weighted by the probability $P(z')$ of lying beyond it:

$$
\Delta E_1=\frac{4\pi e^2n}{\kappa}\,\ell,\qquad \ell=\int_0^tP(z)^2\,dz. \tag{11}
$$

For the lowest hard-wall state, $|\psi|^2=(2/t)\sin^2(\pi z/t)$. With $u=z/t$, $P=1-u+\sin(2\pi u)/2\pi$, and

$$
\frac{\ell}{t}=\int_0^1(1-u)^2du+\frac1\pi\int_0^1(1-u)\sin2\pi u\,du+\frac1{4\pi^2}\int_0^1\sin^22\pi u\,du .
$$

The three terms are $1/3$, $1/(2\pi^2)$ and $1/(8\pi^2)$, so $\ell=t[1/3+5/(8\pi^2)]=0.397\,t$.

The centroid is $\int_0^tP\,dz=t/2$. It gives the potential energy at the back of the film, $U(t)$, whereas the level feels the average of $U$. In this Hartree model, using the centroid overestimates $L$, underestimates $C_g$, and adds the slope $-4\pi e^2(t/2-\ell)/\kappa$.

## Worked example: an In2O3 channel

The parameters are rough typical values for an ultrathin In2O3 transistor: $m=0.20\,m_e$, $t=2.0$ nm, $\kappa=9$, and a 5.0 nm gate oxide of permittivity 16, at 300 K. The data are synthetic, calculated from (3) and (8) with $K=0$, from $-0.2$ to $1.0$ V in 5 mV steps. The film distance is $\ell=0.793$ nm, so

$$
L=\frac{5.0}{16}+\frac{0.793}{9}=0.4006\ \text{nm}.
$$

In SI form $C_g=\epsilon_0/L=2.21\ \mu{\rm F/cm^2}$. In energy units $e^2/C_g=7.25$ eV nm$^2$, while $1/D=1.197$ eV nm$^2$; hence $R=6.06$.

| $V$ (V) | $C$ (μF/cm²) | $n-n_0$ ($10^{12}$ cm⁻²) | $\mu$ (meV) | $\mu$, $C_g$ +2% | $\mu$, $C_g$ −2% |
|---|---|---|---|---|---|
| 0.0 | 1.218 | 0.49 | −35.4 | −34.8 | −36.2 |
| 0.4 | 1.864 | 4.77 | 54.1 | 60.9 | 47.0 |
| 1.0 | 1.896 | 11.84 | 141.6 | 158.4 | 124.1 |

The curves are anchored at the known starting value $\mu_0=-200.1$ meV. The last row follows from (5). Since $1\ {\rm nm^{-2}}=10^{14}\ {\rm cm^{-2}}$, the electrostatic energy is $7.2497\times0.11839=0.8583$ eV, and

$$
\mu=1.2000-0.8583-0.2001=0.1416\ \text{eV}.
$$

A 2% overestimate of $C_g$ adds $0.8583\times0.02/1.02=0.0168$ eV, or 12% of $\mu$. The calibration error acts on the large electrostatic energy, not on the small remainder.

The linear law was tested by fitting the difference between the reconstructed $\mu$ and the band formula at densities above $2\times10^{12}$ cm$^{-2}$. For errors of $-10$, $-2$ and $+2$% the fitted slopes are $-0.8055$, $-0.1479$ and $+0.1422$ eV nm$^2$; (2) gives $-0.8055$, $-0.1480$ and $+0.1422$. At $-10$% the first-order estimate would be $-0.725$, so the denominator $1+\varepsilon$ matters there.

Above $9\times10^{12}$ cm$^{-2}$, the slopes give apparent masses of 0.198, 0.177 and 0.226 $m_e$ for the correct, high and low $C_g$. The first differs slightly from 0.20 because of the thermal factor in (8). By (9), keeping the slope error near 5% requires $|\varepsilon|\lesssim0.05/6.06=0.8\%$, if all else is correct.

Equation (10) gives $\varepsilon_c=-14.2\%$. Using the last value of $C$ as $C_g$ reduces the fitted slope from 1.207 to 0.005 eV nm$^2$: the band filling has disappeared from the result.

The numerical errors are far smaller. With the correct $C_g$, the largest error in $\mu$ is 0.011 meV. With a 10 mV step, the peak density error is $5.95\times10^8$ cm$^{-2}$, against $5.93\times10^8$ from (6). For noise of 0.2% of $C_g$ per point, (7) gives $5\ {\rm meV}\times0.002\sqrt{239.5}=0.155$ meV at the end of the sweep; 4000 simulated noise records give 0.154 meV. The 2% calibration error there is about a hundred times larger.

Using the centroid instead of $\ell$ amounts to $\varepsilon=-5.4\%$. A self-consistent Schrödinger–Poisson calculation of the film, which contains no assumed $\ell$, gives a spurious linear term of $-0.416$ eV nm$^2$; the formula gives $-0.4155$. This is about a third of $1/D$. The field also deforms the wavefunction, a nonlinear effect that lowers the level by 4 meV at 1 V. The reconstruction with constant $L$ assigns this shift to $\mu(n)$.

## A physical term of the same sign

Exchange also lowers $d\mu/dn$. For an ideal layer of zero thickness at zero temperature, with unscreened interaction $2\pi e^2/\kappa q$, the exchange energy of an electron at the Fermi wavevector is

$$
\mu_x=-\int_{\rm occ}\frac{d^2k'}{(2\pi)^2}\frac{2\pi e^2}{\kappa|\mathbf k'-\mathbf k_F|}
=-\frac{e^2}{2\pi\kappa}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta
=-\frac{2e^2k_F}{\pi\kappa}.
$$

Polar coordinates centred on the point $\mathbf k_F$ cancel the denominator and leave the chord length $2k_F\cos\theta$. Since $k_F=\sqrt{2\pi n}$, $\mu_x\propto\sqrt n$ and its slope is $\mu_x/2n$.

At the density reached at 1 V, $\mu_x=-88$ meV and the slope is $-0.37$ eV nm$^2$. A $C_g$ error of $-4.9\%$ produces the same slope, less than the centroid error above. In the degenerate range the two differ in curvature: (2) is straight, whereas exchange varies as $\sqrt n$. At densities well below $DkT\simeq2\times10^{12}$ cm$^{-2}$, exchange at 300 K is itself nearly linear in $n$, and this distinction is lost. A claim based on negative slope alone therefore depends on the calibration. When $\mu_x$ was added to the synthetic data, the reconstruction with the correct $C_g$ recovered the total $\mu$ to within 0.1 meV.

## Real devices

Transistors with In2O3 channels a few nanometres thick and high-permittivity gate oxides are made, and the parameters above are meant for that regime. The method needs precise values of both the absolute $C$ and $L$. By (4), reading $C$ too high by a fraction $\gamma$ changes the degenerate slope by the relative amount $-(1+R)\gamma/(1+\gamma)$, or $-7\%$ for $\gamma=1\%$. An uncorrected parallel capacitance, for example from contacts overlapping the gate, acts in the same direction: 1% of $C_g$ lowers the slope by about 8%. Errors in $L$ are of similar importance. An oxide thickness wrong by 0.1 nm changes $L$ by $0.1/(16\times0.4006)=1.6\%$, and the degenerate slope by about 9%. An error of 0.1 nm in the film distance changes $L$ by 2.8% and the slope by about 17%. The hard-wall model omits penetration into the oxide, where an assumed barrier of 2 eV above the subband level and mass $0.20\,m_e$ give a density decay length of 0.15 nm. If the back of the film remains a hard wall, penetration then shortens the film distance by about 0.2 nm, twice the error just considered; with the same barrier on both sides the shortening is only about 0.07 nm. The softer walls also enlarge the 4 meV deformation shift at 1 V, to about 8 and 12 meV respectively.

Exchange is the largest omitted energy estimated here, though 88 meV is an idealized scale. Finite thickness weakens it to about 69 meV. Screening by gate and oxide weakens it further, an effect almost fully offset if vacuum lies behind the film and about half offset by SiO2. The slope is then near $-0.25$ eV nm$^2$, smaller in size than the $-0.37$ eV nm$^2$ that a 0.2 nm shortening of the film distance produces. These values use static permittivities; with electronic permittivities near 4 in film and oxide, the exchange energy would more than double. Nonparabolicity, written as $n=D(E+\alpha E^2)$, gives $E\simeq n/D-\alpha(n/D)^2$; a rough $\alpha=0.3$ eV$^{-1}$ shifts $\mu$ by $-6$ meV if $m$ is the mass at the subband edge. If $0.20\,m_e$ is instead the mass at the bottom of the bulk band, confinement between hard walls raises the in-plane mass by about 25%, and the shift is about $-30$ meV; penetration lowers the level and reduces the mass increase to 16–20%. Traps that follow the signal replace $D$ by $D+D_t$, if their charge lies at the same electrostatic distance. A rough $D_t=10^{12}$ eV$^{-1}$cm$^{-2}$ lowers the slope by 1.2%, and ten times as many traps by about 11%. For a parabolic band between hard walls, the second subband lies $3E_1=1.41$ eV above the first, where $E_1=\pi^2\hbar^2/2mt^2$, and is essentially empty. Nonparabolicity and penetration reduce this spacing, roughly to 0.7 eV for the values assumed here, which still leaves the second subband empty.

The oxide field at 1 V is 1.3 MV/cm, below a rough breakdown field of 4 MV/cm. For leakage, multiply $en$ by the rate of wall encounters $E_1/\pi\hbar$ and by the semiclassical transmission through the tilted barrier. The resulting conductance is about $2\times10^{-4}$ of $\omega C$ at 100 kHz. This estimate again measures the 2 eV barrier from the subband level. If 2 eV is instead the offset between the bulk band edges, confinement lowers the barrier and the ratio rises to between $3\times10^{-3}$ and $2\times10^{-2}$, depending on whether the confinement energy is taken with soft walls and nonparabolicity (0.26 eV at the least) or with hard walls (0.47 eV). Also omitted are the prefactor of the transmission, which can change the result by a factor of a few, and defect-assisted leakage, which could be larger. Correlation, disorder and traps that respond at some frequencies but not others are also outside the estimates; the last would make $C$ differ from $e\,dn/dV$ and invalidate (1) itself. The numerical output lists further values for the worked example.

## Numbers as computed

```
In2O3 film: mass 0.20 m_e, thickness 2.0 nm, kappa 9.0
Gate oxide: thickness 5.0 nm, kappa 16.0
Temperature 300 K; kT 25.85 meV
Sweep -0.2 to 1.0 V; step 5.0 mV; points 241
Effective film distance 0.7933 nm; centroid 1.0000 nm
Electrostatic length L 0.4006 nm
Geometric capacitance 2.2100 uF/cm2
e^2/C_g 7.2497 eV nm2; 1/D 1.1969 eV nm2; R 6.057
Density of states D 8.355e+13 1/(eV cm2)
Starting density n0 9.404e+08 cm^-2; mu0 -0.20007 eV
Table: V(V), C(uF/cm2), n-n0(1e12 cm^-2), mu(meV), mu +2%, mu -2%
0.0 1.2175 0.488 -35.44 -34.75 -36.16
0.2 1.7800 2.483 19.89 23.43 16.22
0.4 1.8642 4.770 54.10 60.88 47.04
0.6 1.8865 7.114 84.18 94.30 73.66
0.8 1.8934 9.474 113.09 126.55 99.07
1.0 1.8957 11.839 141.61 158.44 124.10
Largest reconstruction error, correct C_g: 0.0108 meV
Peak density error, 10 mV step: 5.947e+08 cm^-2
  endpoint-derivative law: 5.932e+08 cm^-2
C_g error -10%: fitted slope -0.8055, formula -0.8055 eV nm2
C_g error -2%: fitted slope -0.1479, formula -0.1480 eV nm2
C_g error +2%: fitted slope +0.1422, formula +0.1422 eV nm2
Top-range dmu/dn: true C_g 1.2071, +2% 1.3492, -2% 1.0591 eV nm2
Apparent masses: true C_g 0.1983, +2% 0.1774, -2% 0.2260 m_e
C_g error for zero degenerate slope: -14.17%
Plateau used as C_g: error -14.22%, top slope 0.0051 eV nm2
Noise per point 0.2% of C_g: final mu error 0.1541 meV, law 0.1548 meV
Centroid used: C_g error -5.42%
  fitted linear term -0.4161, formula -0.4155 eV nm2
Film polarization shift at 1 V: -4.036 meV
Ideal 2D exchange at 1 V density: -87.85 meV
  its slope -0.3710 eV nm2; imitating C_g error -4.87%
Nonparabolicity 0.3/eV: mu shift about -6.03 meV
Trap density 1.0e+12 1/(eV cm2); ratio to D 0.0120
Second-subband spacing 1.410 eV; first confinement energy 0.470 eV
Oxide field 1.339 MV/cm; rough breakdown 4.0 MV/cm
Barrier 2.0 eV, oxide mass 0.20 m_e: leakage 6.55e-05 A/cm2
Leakage conductance/(omega C) at 100 kHz: 2.20e-04
Density penetration length 0.154 nm; 0.1 nm film-distance error changes L by 2.77%
```
